# Decay length of a Holstein polaron bound to a contact acceptor: verification in Python

```python
"""
Result under test: a hole in the one-dimensional adiabatic Holstein continuum
with an attractive contact acceptor has a ground state whose amplitude decays as
exp(-kappa |x|), with kappa = kappa_p + kappa_d.
  kappa_p : inverse decay length of the free polaron (no acceptor)
  kappa_d : inverse decay length at the acceptor in a rigid lattice
Energy: E = hbar^2/(2m) * [ int psi'^2 - 2 kappa_p int psi^4 - 2 kappa_d psi(0)^2 ].
On a chain of spacing a and hopping t = hbar^2/(2 m a^2):
  kappa_p a = Ep/(2t), kappa_d a = V/(2t),
with Ep the relaxation energy of one site and V the acceptor depth.
All chain energies are measured from the band edge of a single chain.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.sparse.linalg import eigsh


def settle_chain(hop, relax, site_potential):
    """Alternate hole and lattice relaxation; return level, total energy, density."""
    size = len(site_potential)
    sites = np.arange(size) - size // 2
    density = np.exp(-(sites / (size / 20.0)) ** 2)
    density /= density.sum()
    off_diagonal = -hop * np.ones(size - 1)
    for _ in range(600):
        diagonal = 2 * hop + site_potential - 2 * relax * density
        level, vector = eigh_tridiagonal(diagonal, off_diagonal,
                                         select="i", select_range=(0, 0))
        new_density = vector[:, 0] ** 2
        change = np.max(np.abs(new_density - density))
        density = new_density
        if change < 1e-10:
            break
    else:
        raise AssertionError("chain did not converge")
    return level[0], level[0] + relax * np.sum(density ** 2), density


def contact_well(half, depth):
    potential = np.zeros(2 * half + 1)
    potential[half] = -depth
    return potential


def continuum_state(kp, kd, step):
    """Fine-grid solution; energies in units of hbar^2/(2m), tail rate measured."""
    half = int(16 / (kp + kd) / step)
    level, total, density = settle_chain(1.0, 2 * kp * step,
                                         contact_well(half, 2 * kd * step))
    near, far = half + 3 * half // 8, half + half // 2
    rate = np.log(density[near] / density[far]) / (2 * (far - near) * step)
    return rate, level / step ** 2, total / step ** 2, density / step


# ---- tail rates, energies, profile and contact density from diagonalization ----
worst_sum = 0.0
for kp, kd in [(1.0, 0.3), (1.0, 1.0), (0.5, 1.5)]:
    k = kp + kd
    step = 0.02 / k
    rate_free, _, total_free, _ = continuum_state(kp, 0.0, step)
    rate_rigid, _, total_rigid, _ = continuum_state(0.0, kd, step)
    rate, level, total, density = continuum_state(kp, kd, step)
    mismatch = abs(rate / (rate_free + rate_rigid) - 1)
    worst_sum = max(worst_sum, mismatch)
    # grid errors are of order (k*step)^2 = 4e-4
    assert mismatch < 1e-3
    assert abs(rate_free / kp - 1) < 1e-3 and abs(rate_rigid / kd - 1) < 1e-3
    assert abs(level / -k ** 2 - 1) < 1e-3
    assert abs(total / (-(k * k + k * kd + kd * kd) / 3) - 1) < 1e-3
    assert abs(total_free / (-kp ** 2 / 3) - 1) < 1e-3
    assert abs((total_free - total) / (kd * k) - 1) < 2e-3
    assert abs((total_free - total) / -total_rigid / (1 + kp / kd) - 1) < 2e-3
    middle = len(density) // 2
    assert abs(density[middle] / (kd + kp / 2) - 1) < 2e-3
    x = (np.arange(len(density)) - middle) * step
    shift = np.arctanh(kd / k) / k
    profile = k ** 2 / (2 * kp) / np.cosh(k * (np.abs(x) + shift)) ** 2
    assert np.max(np.abs(density - profile)) < 2e-3 * profile.max()
    strain = kp * np.sum(density ** 2) * step * 2
    assert abs(strain / (k * k - (k * k + k * kd + kd * kd) / 3) - 1) < 3e-3

# ---- completed-square identity on a trial function weighted to the right ----
right = np.linspace(0, 12, 12001)
left = -right


def trial(x):
    return np.exp(-(x - 0.4) ** 2 / 2) + 0.5 * np.exp(-(x - 1) ** 2 / 0.8)


def trial_slope(x):
    return (-(x - 0.4) * np.exp(-(x - 0.4) ** 2 / 2)
            - 1.25 * (x - 1) * np.exp(-(x - 1) ** 2 / 0.8))


norm = trapezoid(trial(right) ** 2, right) + trapezoid(trial(left) ** 2, right)
worst_identity = 0.0
for kp, kd in [(1.0, 0.3), (0.7, 1.4), (1.0, -0.4)]:
    k = kp + kd
    direct = -2 * kd * trial(0.0) ** 2 / norm
    squares, side_weight = 0.0, []
    for x, outward in [(right, 1), (left, -1)]:
        psi = trial(x) / np.sqrt(norm)
        slope = outward * trial_slope(x) / np.sqrt(norm)
        inside = cumulative_trapezoid(psi ** 2, right, initial=0)
        outside = inside[-1] - inside
        side_weight.append(inside[-1])
        direct += trapezoid(slope ** 2 - 2 * kp * psi ** 4, right)
        squares += trapezoid((slope + (k - 2 * kp * outside) * psi) ** 2, right)
    imbalance = kp * kd * (side_weight[1] - side_weight[0]) ** 2
    rebuilt = -(k * k + k * kd + kd * kd) / 3 + imbalance + squares
    worst_identity = max(worst_identity, abs(direct - rebuilt))
    assert abs(direct - rebuilt) < 2e-6
    # the two sides must differ, or the imbalance term would go untested
    assert abs(side_weight[1] - side_weight[0]) > 0.05

# ---- worked example: one ribbon, rough round parameters ----
spacing_nm, mass_ratio = 0.40, 0.70
relax, depth, phonon = 0.30, 0.20, 0.025            # eV
temperature, permittivity, offset_nm = 300.0, 60.0, 0.40
hop = (const.hbar ** 2 / (2 * mass_ratio * const.m_e * (spacing_nm * 1e-9) ** 2)
       / const.e)
kp = relax / (2 * hop) / spacing_nm
kd = depth / (2 * hop) / spacing_nm
k = kp + kd
scale = hop * spacing_nm ** 2                        # hbar^2/(2m) in eV nm^2
total_free = -scale * kp ** 2 / 3
total_bound = -scale * (k * k + k * kd + kd * kd) / 3
release = scale * kd * k
rigid_release = scale * kd ** 2

# discreteness: the actual chain with its finite spacing
half = 60
flat, well = contact_well(half, 0.0), contact_well(half, depth)
free_chain = settle_chain(hop, relax, flat)
rigid_chain = settle_chain(hop, 0.0, well)
bound_chain = settle_chain(hop, relax, well)
kf_chain, kr_chain, kb_chain = [np.arccosh(1 - s[0] / (2 * hop)) / spacing_nm
                                for s in (free_chain, rigid_chain, bound_chain)]
release_chain = free_chain[1] - bound_chain[1]


def phonon_softening(state, potential):
    """Squared phonon frequencies around a relaxed state, relative to bare ones."""
    size = len(potential)
    matrix = (np.diag(2 * hop + potential - 2 * relax * state[2])
              - hop * np.eye(size, k=1) - hop * np.eye(size, k=-1))
    levels, vectors = eigh(matrix)
    pair = vectors[:, :1] * vectors[:, 1:]
    response = (pair / (levels[1:] - levels[0])) @ pair.T
    return np.linalg.eigvalsh(np.eye(size) - 4 * relax * response)


soft_free = phonon_softening(free_chain, flat)
soft_bound = phonon_softening(bound_chain, well)
assert abs(soft_free[0]) < 1e-3       # the free polaron slides at no cost
assert soft_bound[0] > 0.01           # the acceptor pins it: a true minimum
zero_free, zero_bound = [0.5 * phonon * np.sum(np.sqrt(np.clip(s, 0, None)) - 1)
                         for s in (soft_free, soft_bound)]

# thermal and zero-point spread of the hole level, first order in the lattice
# displacements, with bare phonon frequencies (softening would widen it)
thermal_energy = const.k * temperature / const.e
spread = np.sqrt(relax * phonon / np.tanh(phonon / (2 * thermal_energy))
                 * np.sum(bound_chain[2] ** 2))

# screened Coulomb tail added to the contact well
distance = np.hypot((np.arange(2 * half + 1) - half) * spacing_nm, offset_nm)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity * distance * 1e-9)
release_coulomb = free_chain[1] - settle_chain(hop, relax, well - coulomb)[1]


def settle_array(cross_hop, acceptor):
    """5 x 5 ribbons of 31 sites, periodic; start from a hole on one ribbon."""
    length, width = 31, 5

    def ring(n):
        one = sparse.csr_matrix(np.roll(np.eye(n), 1, axis=0))
        return one + one.T

    eye_w, eye_l = sparse.identity(width), sparse.identity(length)
    band = (2 * hop * sparse.identity(width * width * length)
            - hop * sparse.kron(sparse.kron(eye_w, eye_w), ring(length))
            - cross_hop * sparse.kron(sparse.kron(ring(width), eye_w), eye_l)
            - cross_hop * sparse.kron(sparse.kron(eye_w, ring(width)), eye_l))
    grid = np.zeros((width, width, length))
    grid[2, 2, :] = bound_chain[2][half - 15:half + 16]
    density = grid.ravel() / grid.sum()
    grid = np.zeros((width, width, length))
    grid[2, 2, 15] = -acceptor
    potential = grid.ravel()
    start, previous = np.sqrt(density) + 1e-3, np.inf
    for _ in range(300):
        matrix = (band + sparse.diags(potential - 2 * relax * density)).tocsr()
        level, vector = eigsh(matrix, k=1, which="SA", v0=start, ncv=40, tol=1e-9)
        start = vector[:, 0]
        density = start ** 2
        # energy of this hole state with the lattice fully adapted to it
        total = start @ (band @ start) + potential @ density
        total -= relax * np.sum(density ** 2)
        if abs(total - previous) < 1e-8:
            break
        previous = total
    else:
        raise AssertionError("array did not converge")
    on_ribbon = density.reshape(width, width, length)[2, 2].sum()
    return total, on_ribbon


assert abs(settle_array(0.0, depth)[0] - bound_chain[1]) < 1e-4
array_rows = [(c, v) + settle_array(c, v)
              for c, v in [(0.01, depth), (0.04, depth), (0.01, 0.0)]]

print("TESTS")
print(f"largest relative mismatch of measured tail-rate sum: {worst_sum:.1e}")
print(f"largest error of completed-square identity: {worst_identity:.1e}")
print("INPUTS (rough round values)")
print(f"spacing {spacing_nm:.2f} nm, mass {mass_ratio:.2f} electron masses")
print(f"site relaxation energy Ep {relax:.2f} eV, acceptor depth V {depth:.2f} eV")
print(f"phonon energy {phonon:.3f} eV, temperature {temperature:.0f} K")
print(f"relative permittivity {permittivity:.0f}, acceptor offset {offset_nm:.2f} nm")
print("CONTINUUM RESULTS")
print(f"hopping t: {hop:.4f} eV; hbar^2/2m: {scale:.5f} eV nm^2")
print(f"kappa_p: {kp:.4f} 1/nm, decay length {1/kp:.3f} nm")
print(f"kappa_d: {kd:.4f} 1/nm, decay length {1/kd:.3f} nm")
print(f"kappa:   {k:.4f} 1/nm, decay length {1/k:.3f} nm")
print(f"kappa times spacing: {k*spacing_nm:.3f}")
print(f"profile offset b: {np.arctanh(kd/k)/k:.4f} nm")
print(f"contact density: {kd+kp/2:.4f} 1/nm")
print(f"level depth, free polaron: {scale*kp**2:.4f} eV")
print(f"level depth, bound polaron: {scale*k**2:.4f} eV")
print(f"total energy, free polaron: {total_free:.4f} eV")
print(f"total energy, bound polaron: {total_bound:.4f} eV")
print(f"strain energy, bound polaron: {total_bound+scale*k**2:.4f} eV")
print(f"release energy to free polaron: {release:.4f} eV")
print(f"release energy, rigid lattice: {rigid_release:.4f} eV")
print(f"enhancement by the lattice: {release/rigid_release:.3f}")
print("NEGLECTED: DISCRETENESS (actual chain)")
print(f"kappa free {kf_chain:.4f}, rigid {kr_chain:.4f}, bound {kb_chain:.4f} 1/nm")
print(f"bound kappa over sum of the two: {kb_chain/(kf_chain+kr_chain):.4f}")
print(f"total energy free {free_chain[1]:.4f} eV, bound {bound_chain[1]:.4f} eV")
print(f"release energy on the chain: {release_chain:.4f} eV")
print("NEGLECTED: QUANTUM LATTICE (harmonic)")
print(f"phonon energy / level depth: free {phonon/(scale*kp**2):.3f}, "
      f"bound {phonon/(scale*k**2):.3f}")
print(f"lowest squared-frequency ratio, bound: {soft_bound[0]:.3f}")
print(f"zero-point shift free {zero_free:.4f} eV, bound {zero_bound:.4f} eV")
print(f"release energy with these shifts: {release_chain+zero_free-zero_bound:.4f} eV")
print("NEGLECTED: TEMPERATURE")
print(f"thermal energy kT: {thermal_energy:.4f} eV")
print(f"rms thermal and zero-point spread of bound level, bare phonons: {spread:.4f} eV")
print("NEGLECTED: COULOMB TAIL")
print(f"tail strength at the acceptor site: {coulomb[half]:.4f} eV")
print(f"release energy with the tail: {release_coulomb:.4f} eV")
print("NEGLECTED: TRANSFER BETWEEN RIBBONS (5 x 5 ribbons, 31 sites each)")
print(f"transfer where band edge meets continuum free-polaron energy: {-total_free/4:.4f} eV")
for cross, acceptor, total, weight in array_rows:
    print(f"transfer {cross:.2f} eV, V {acceptor:.2f} eV: energy from array band edge "
          f"{total+4*cross:.4f} eV, weight on ribbon {weight:.3f}")
print("all good")
```

Printed output:

```
TESTS
largest relative mismatch of measured tail-rate sum: 4.2e-05
largest error of completed-square identity: 1.4e-07
INPUTS (rough round values)
spacing 0.40 nm, mass 0.70 electron masses
site relaxation energy Ep 0.30 eV, acceptor depth V 0.20 eV
phonon energy 0.025 eV, temperature 300 K
relative permittivity 60, acceptor offset 0.40 nm
CONTINUUM RESULTS
hopping t: 0.3402 eV; hbar^2/2m: 0.05443 eV nm^2
kappa_p: 1.1024 1/nm, decay length 0.907 nm
kappa_d: 0.7349 1/nm, decay length 1.361 nm
kappa:   1.8373 1/nm, decay length 0.544 nm
kappa times spacing: 0.735
profile offset b: 0.2306 nm
contact density: 1.2861 1/nm
level depth, free polaron: 0.0661 eV
level depth, bound polaron: 0.1837 eV
total energy, free polaron: -0.0220 eV
total energy, bound polaron: -0.0955 eV
strain energy, bound polaron: 0.0882 eV
release energy to free polaron: 0.0735 eV
release energy, rigid lattice: 0.0294 eV
enhancement by the lattice: 2.500
NEGLECTED: DISCRETENESS (actual chain)
kappa free 1.1171, rigid 0.7247, bound 1.9978 1/nm
bound kappa over sum of the two: 1.0847
total energy free -0.0226 eV, bound -0.1070 eV
release energy on the chain: 0.0844 eV
NEGLECTED: QUANTUM LATTICE (harmonic)
phonon energy / level depth: free 0.378, bound 0.136
lowest squared-frequency ratio, bound: 0.504
zero-point shift free -0.0229 eV, bound -0.0068 eV
release energy with these shifts: 0.0683 eV
NEGLECTED: TEMPERATURE
thermal energy kT: 0.0259 eV
rms thermal and zero-point spread of bound level, bare phonons: 0.0824 eV
NEGLECTED: COULOMB TAIL
tail strength at the acceptor site: 0.0600 eV
release energy with the tail: 0.1362 eV
NEGLECTED: TRANSFER BETWEEN RIBBONS (5 x 5 ribbons, 31 sites each)
transfer where band edge meets continuum free-polaron energy: 0.0055 eV
transfer 0.01 eV, V 0.20 eV: energy from array band edge -0.0683 eV, weight on ribbon 0.995
transfer 0.04 eV, V 0.20 eV: energy from array band edge -0.0009 eV, weight on ribbon 0.050
transfer 0.01 eV, V 0.00 eV: energy from array band edge -0.0004 eV, weight on ribbon 0.040
all good
```
